## Two atoms, one missing electron

Pull the beryllium dimer cation Be$_2^+$ apart. The products are a neutral atom and an ion, but the two nuclei are equivalent, so nothing in the Hamiltonian says which atom is the ion. A self-consistent calculation can answer in two ways. It can keep the symmetry and put half of the missing electron on each atom, or it can break the symmetry and put the whole hole on one of them.

At a separation of 14 bohr, unrestricted Hartree-Fock (HF) and the local density approximation (LDA) disagree. Started from the same kind of partly localized determinant, an energy descent in HF ends with the hole on one atom, and in LDA with the hole shared equally. The cause is the energy of a single atom as a function of fractional electron number: concave in HF, convex in LDA. At finite separation, hopping and the Coulomb interaction between the atoms also enter.

Hartree atomic units and real orbitals are used. LDA means spin-polarized Slater exchange with VWN correlation. The numerical example uses ten s Gaussians per atom, so it leaves out polarization and s-p mixing; HF also leaves out correlation.

## From the molecule to a fractional atom

Of the seven electrons, four have spin up and fill the 1s and 2s orbitals of both atoms. Three have spin down: two fill the 1s orbitals, and one occupies a valence orbital built from the atomic 2s orbitals $a$ and $b$,

$$\phi=\cos\eta\,a+\sin\eta\,b .$$

At negligible overlap the spin-down 2s occupations are $\cos^2\eta$ and $\sin^2\eta$. Write them as

$$f_A=\tfrac12+\delta,\qquad f_B=\tfrac12-\delta .$$

The symmetric solution has $\delta=0$; a fully localized hole has $\delta=\pm\frac12$. The off-diagonal element of the density matrix between $a$ and $b$ is

$$\cos\eta\sin\eta=\sqrt{f_Af_B}=\sqrt{\tfrac14-\delta^2}.$$

The part of the density matrix on atom A alone is that of an atom with a fractionally occupied 2s orbital. Let $E(f)$ be the energy of such an atom after its orbitals have relaxed, with $E(0)$ for Be$^+$ and $E(1)$ for Be. Apart from terms that couple the atoms, the molecular energy is

$$E(\tfrac12+\delta)+E(\tfrac12-\delta)=2E(\tfrac12)+E''(\tfrac12)\,\delta^2+O(\delta^4).$$

The odd powers cancel, and the two quadratic terms $\frac12E''\delta^2$ add. Negative curvature therefore favours moving charge from one atom to the other, and positive curvature opposes it.

## Why the curvatures have opposite signs

Let $W(f,x)$ be the atomic energy at occupation $f$ and orbital parameters $x$. The relaxed energy is $E(f)=W(f,x^*(f))$, where $W_x=0$ at $x^*$; subscripts denote derivatives. The chain rule gives

$$E'=W_f+W_x\,\frac{dx^*}{df}=W_f .$$

At fixed orbitals, changing $f$ changes the density matrix by $df\,|a\rangle\langle a|$, so $W_f=\langle a|F|a\rangle=\varepsilon$, where $F$ is the Fock or Kohn-Sham matrix. The slope of $E(f)$ is the 2s level. Differentiating $W_x=0$ along the relaxed path gives

$$W_{xf}+W_{xx}\frac{dx^*}{df}=0,
\qquad \frac{dx^*}{df}=-W_{xx}^{-1}W_{xf},$$

and hence

$$E''=W_{ff}-W_{fx}W_{xx}^{-1}W_{xf}.$$

The first term is the curvature at frozen orbitals. If the atomic solution is a minimum, with $W_{xx}$ positive definite, the second term cannot raise the curvature.

**Hartree-Fock.** The terms quadratic in $f$ at fixed orbitals are the Coulomb and exchange energies of orbital $a$ with itself:

$$\tfrac12f^2(J_{aa}-K_{aa}),\qquad
J_{aa}=K_{aa}=\iint\frac{a(\mathbf r)^2a(\mathbf r')^2}{|\mathbf r-\mathbf r'|}\,d\mathbf r\,d\mathbf r'.$$

They cancel, so $W_{ff}=0$ and $E''\le0$. HF concavity is purely an effect of orbital relaxation. The computed value at $f=\frac12$ is $-0.0218$ hartree.

**LDA.** Let $e_{xc}(n_\uparrow,n_\downarrow)$ be the exchange-correlation energy per volume. Then

$$W_{ff}=J_{aa}+\int a(\mathbf r)^4\,
\frac{\partial^2e_{xc}}{\partial n_\downarrow^2}\,d\mathbf r .$$

The local second term does not cancel the nonlocal self-repulsion $J_{aa}$. Here the frozen curvature is $0.2862$ hartree, and relaxation reduces it to $0.2553$ hartree. The positive sign is a computed property of this atom and functional, since the formula alone does not fix it.

The levels show the same contrast. As $f$ goes from 0 to 1, the HF level falls from $-0.2858$ to $-0.3092$ hartree, while the LDA level rises from $-0.4426$ to $-0.2057$ hartree. In LDA, an atom that gains part of an electron becomes less willing to accept more.

## What the other atom adds

**Coulomb repulsion.** The atomic charges are $1-f_A=\frac12-\delta$ and $1-f_B=\frac12+\delta$. For spherical, non-overlapping atoms their interaction is

$$\frac{(\frac12-\delta)(\frac12+\delta)}R=\frac{\frac14-\delta^2}{R}.$$

This term favours localization, because an ion and a spherical neutral atom do not repel.

**Exchange.** The HF exchange energy contains $-\frac12\iint|\gamma_\downarrow(\mathbf r,\mathbf r')|^2/|\mathbf r-\mathbf r'|$, where $\gamma_\downarrow$ is the spin-down density matrix. With $\mathbf r$ on A and $\mathbf r'$ on B, its square is $(\frac14-\delta^2)a(\mathbf r)^2b(\mathbf r')^2$. The reversed assignment contributes equally, so the intersite exchange is

$$-\tfrac12\cdot2\,\frac{\frac14-\delta^2}{R}
=-\frac{\frac14-\delta^2}{R}.$$

It cancels the repulsion. One shared electron does not repel itself across the gap between the atoms. LDA exchange depends on the local density and has no term for this long-range coherence, so the repulsion remains.

**Hopping.** Choose the signs of $a$ and $b$ so that their one-electron coupling is $-|t|$. It enters the energy twice, once for each off-diagonal element:

$$-2|t|\sqrt{\tfrac14-\delta^2}
=-|t|\sqrt{1-4\delta^2}
=-|t|+2|t|\delta^2+O(\delta^4).$$

Hopping favours sharing. The amplitude $t$ is assumed independent of $\delta$. This is a further approximation: a $\delta^2$ term in $t$ would enter the quadratic coefficient at the same order in the overlap as $2|t|$.

Collecting the quadratic terms gives the stability criterion:

$$\boxed{\Delta E(\delta)=\kappa\delta^2+O(\delta^4),\qquad
\kappa=E''(\tfrac12)+2|t|-\frac cR},$$

with $c=0$ in HF and $c=1$ in LDA. If $\kappa<0$, the symmetric solution is unstable to localization. If $\kappa>0$, it is stable against this charge shift. As $R\to\infty$, both $t$ and $1/R$ vanish and the atomic curvature decides.

## An orbital gap does not settle stability

Call the symmetric and antisymmetric combinations of $a$ and $b$ $g$ and $u$. In LDA their levels are split by $2|t|$. In HF, exchange adds $-\frac12/R$ to the coupling, because the off-diagonal density-matrix element is $\frac12$ at $\delta=0$. The gaps $G=\varepsilon_u-\varepsilon_g$ are therefore

$$G_{\rm HF}=2|t|+\frac1R,\qquad G_{\rm LDA}=2|t|.$$

Substitution gives one formula for both methods:

$$\kappa=G+E''(\tfrac12)-\frac1R .$$

The gap is one part of the stiffness; the response of the potential supplies the rest. At 20 bohr the HF gap is 0.050 hartree, yet $\kappa=-0.0218$ hartree and the solution is unstable. The LDA gap is zero to the printed accuracy, yet $\kappa=0.2053$ hartree.

The full test uses the orbital Hessian $H$, the matrix of second derivatives of the molecular energy with respect to orbital rotations $x$. Rotations that mix orbitals of opposite parity break the symmetry. Let $d$ be the derivative of $\delta$ with respect to them. Making $\frac12x^THx$ stationary at fixed $d^Tx=\delta$, with Lagrange multiplier $\mu$, gives

$$Hx=\mu d,\qquad x=\mu H^{-1}d,\qquad
\mu=\frac{\delta}{d^TH^{-1}d}.$$

The energy change is then

$$\tfrac12x^THx=\tfrac12\mu^2\,d^TH^{-1}d
=\frac{\delta^2}{2d^TH^{-1}d},
\qquad \kappa=\frac1{2d^TH^{-1}d}.$$

A negative $\kappa$ implies a negative eigenvalue of $H$. A positive $\kappa$ does not exclude one in another direction, so the lowest eigenvalue must be examined as well.

## How large the effect is

This table compares $\kappa$ from the molecular Hessian with the boxed formula, using $E''$ from the atom and $|t|$ from the gap. Energies are in hartree.

| $R$ (bohr) | HF Hessian | HF formula | LDA Hessian | LDA formula |
|---:|---:|---:|---:|---:|
| 4 | 0.094 | 0.101 | 0.125 | 0.163 |
| 7 | 0.020 | 0.015 | 0.130 | 0.143 |
| 10 | -0.014 | -0.014 | 0.157 | 0.159 |
| 14 | -0.021 | -0.021 | 0.184 | 0.184 |
| 20 | -0.022 | -0.022 | 0.205 | 0.205 |

For HF at 10 bohr, for example, $2|t|=0.1076-0.1000=0.0076$ hartree, so $\kappa=-0.0218+0.0076=-0.0142$ hartree. The formula is accurate at large separation and becomes rough at 4 and 7 bohr, where the weak-overlap assumption is poor. In LDA at 10 bohr it exceeds the Hessian value by about 0.003 hartree, comparable to $2|t|=0.004$ hartree, so the hopping term there is only a rough estimate. The accompanying program asserts the agreement at 20 bohr, where $2|t|$ is negligible; that test checks the $E''$ and $c/R$ terms, not the hopping term.

In this basis the symmetric HF solution loses stability at 8.2 bohr. At shorter distances hopping outweighs the small negative curvature. In LDA the lowest symmetry-breaking eigenvalue is positive at all five distances.

The energy difference between the two kinds of solution follows from the height of $E(\frac12)$ relative to the straight line joining $E(0)$ and $E(1)$. In HF it lies 2.82 mhartree above the line. Two half-charged atoms therefore cost $2\times2.82=5.64$ mhartree more than Be and Be$^+$. At 14 bohr, hopping lowers the symmetric energy by $|t|=\frac12(0.07207-1/14)=0.00032$ hartree, leaving 5.32 mhartree. The molecular calculation gives 5.33 mhartree, or 0.145 eV, in favour of localization.

In LDA, $E(\frac12)$ lies 31.43 mhartree below the line. Two half-charged atoms gain 62.86 mhartree, but their repulsion at 14 bohr costs $1/(4\times14)=0.01786$ hartree. Hopping adds a gain of 0.10 mhartree, for a total of

$$62.86-17.86+0.10=45.10\ \text{mhartree}.$$

The symmetric molecular energy lies 45.11 mhartree, or 1.227 eV, below the sum of the LDA energies of Be and Be$^+$.

The levels explain why a localized start behaves differently in the two methods. At 14 bohr the ion lowers the 2s level of the neutral atom by $1/R=0.0714$ hartree. In LDA that occupied level is at $-0.2057-0.0714=-0.2771$ hartree, while the empty level on the ion is at $-0.4426$ hartree. The electron can lower the energy by moving towards the ion. In HF the occupied level is at $-0.3806$ hartree and the empty one at $-0.2858$ hartree, but this order alone does not decide the matter. Moving a small fraction $x$ of the electron to the ion adds a repulsion $x/R$ that the intersite exchange cancels, so apart from hopping the energy changes by $x[\varepsilon(0)-\varepsilon(1)]=+0.0234\,x$ hartree. The localized state is favoured because the level of the isolated atom falls as $f$ grows. Descents started at $|\delta|=0.25$ end at 0.500 in HF and 0.000 in LDA.

## What it does to the SCF iteration

A two-level estimate shows how the instability appears during iteration. Assume that each atom relaxes quickly compared with charge transfer. A shift $\delta$ raises the 2s level on A relative to B by

$$\Delta=E'(\tfrac12+\delta)-E'(\tfrac12-\delta)-\frac{2\delta}{R}
\approx2\left(E''-\frac1R\right)\delta .$$

The last term arises because A feels the charge $\frac12+\delta$ of B, while B feels the charge $\frac12-\delta$ of A. Filling the lower eigenstate of the matrix with diagonal elements $\pm\Delta/2$ and off-diagonal element $-G/2$ gives, for $|\Delta|\ll G$,

$$\delta_{\rm out}=-\frac{\Delta}{2G}
=-\frac{E''-1/R}{G}\,\delta .$$

Linear mixing with fraction $\beta$ replaces $\delta$ by $(1-\beta)\delta+\beta\delta_{\rm out}$. Each step therefore multiplies it by

$$1-\beta\left(1+\frac{E''-1/R}{G}\right)=1-\beta\frac{\kappa}{G}.$$

In HF at 14 bohr, $\kappa/G=-0.0211/0.0721=-0.29$. A small asymmetry grows by a factor of about 1.29 per undamped step, and damping with $0<\beta<1$ merely slows the growth. A start with exact symmetry can still remain at the saddle point.

In LDA the symmetric solution is stable in energy but hard to reach by simple mixing. Convergence requires $0<\beta<2G/\kappa$. This upper limit is about $2(0.00396)/0.157=0.05$ at 10 bohr and $2(0.00020)/0.184=0.002$ at 14 bohr. Oscillation of charge between the atoms is then a failure of the iteration and does not show that the symmetric state is unstable. The HF growth factor and these mixing limits are model estimates that rest on the assumed fast atomic relaxation; the program does not test them.

## What to do in a calculation

**Search for both solutions.** Run one calculation from a symmetric guess and one from the orbitals of a neutral atom and an ion. Print the atomic populations and compare the total energies. In HF, convergence from a symmetric guess is not evidence of a minimum.

**Check the Hessian.** Use a stability analysis that allows the inversion symmetry to break. If there is a negative eigenvalue, follow its eigenvector downhill. A positive orbital gap is not a substitute.

**Choose the algorithm to suit the failure.** If LDA charge oscillates, impose the symmetry or minimize the energy directly, then check stability without the symmetry constraint. Stronger damping also works within the estimate above, but becomes slow as $G$ falls.

**Diagnose the fragment.** The difference between the 2s level of the neutral atom and the corresponding empty level of the ion is the mean curvature, because $\int_0^1E''df=\varepsilon(1)-\varepsilon(0)$. Here it is $-0.0234$ hartree in HF and $0.2369$ hartree in LDA. It needs two atomic calculations with integer occupations, but it is an average and can miss a change of sign in between.

**Compare the dissociation limit with separate fragments.** Relative to Be plus Be$^+$ in the same method, the symmetric limit is 5.64 mhartree too high in HF and 62.86 mhartree too low in LDA. The LDA curve also has a spurious $1/(4R)$ repulsive tail. Forcing symmetry in HF or accepting it in LDA therefore gives a wrong dissociation energy.

**Do not read the preferred solution as a physical verdict.** In the exact problem at infinite separation, the states "ion on A" and "ion on B" have the same energy, and so does any superposition of them. The equal superposition has half a hole on each atom on average, without an energy penalty or gain. A fragment energy that reproduces this must satisfy $2E(\frac12)=E(0)+E(1)$. HF misses this condition from above and LDA from below.

The criterion needs equivalent, weakly overlapping and nearly spherical fragments. Inequivalent atoms add a term linear in $\delta$, and polarizable atoms add further intersite terms. For another functional or molecule, the signs of $E''$ and $\kappa$ have to be computed again.

## Output of the numerical check

The program is published apart. Its output:

```
Basis: 10 s Gaussians per Be, exponents 0.040 to 305.0 bohr^-2
HF fragment: E(Be+) = -14.27066, E(Be) = -14.56619 hartree
  E(f) minus chord, f=0.25,0.50,0.75: 1.96 2.82 2.32 mhartree
  2s-down level at f=0, 0.5, 1: -0.2858 -0.2946 -0.3092 hartree
  curvature at f=1/2: frozen 0.0000, relaxed -0.0218 hartree
LDA fragment: E(Be+) = -14.10880, E(Be) = -14.44049 hartree
  E(f) minus chord, f=0.25,0.50,0.75: -23.29 -31.43 -23.66 mhartree
  2s-down level at f=0, 0.5, 1: -0.4426 -0.3326 -0.2057 hartree
  curvature at f=1/2: frozen 0.2862, relaxed 0.2553 hartree
HF symmetric Be2+: R (bohr), gap, lowest Hessian eigenvalue, kappa (hartree)
    4.0  0.37237  0.31283  0.09401
    7.0  0.17922  0.03770  0.02005
   10.0  0.10761  -0.02613  -0.01411
   14.0  0.07207  -0.03987  -0.02112
   20.0  0.05001  -0.04118  -0.02178
  kappa predicted from the atom at R=20 bohr: -0.02178 hartree
  E_sym - 2E(1/2) at R=20: -0.00001; expected 0.00000 hartree
LDA symmetric Be2+: R (bohr), gap, lowest Hessian eigenvalue, kappa (hartree)
    4.0  0.15764  0.44851  0.12520
    7.0  0.03050  0.27467  0.12953
   10.0  0.00396  0.28674  0.15652
   14.0  0.00020  0.32433  0.18390
   20.0  0.00000  0.35651  0.20528
  kappa predicted from the atom at R=20 bohr: 0.20528 hartree
  E_sym - 2E(1/2) at R=20: 0.01249; expected 0.01250 hartree
HF symmetric solution loses stability at R = 8.20 bohr
Descent at R = 14 bohr, |delta| start -> end:
  HF  0.250 -> 0.500
  LDA 0.250 -> 0.000
HF energies at 14 bohr: symmetric -28.83151, localized -28.83685 hartree
HF gain on localizing: 0.00533 hartree = 0.145 eV
LDA energies: symmetric at 14 bohr -28.59440, E(Be)+E(Be+) -28.54929 hartree
LDA gain on delocalizing: 0.04511 hartree = 1.227 eV
checks complete
```
